**Graetz limit for laminar tube flow with an absorbing wall**

The program tests that the diameter-based Sherwood number Sh = kd/D tends to λ₀²/2 = 3.6568, where k is the wall flux divided by the mixing-cup concentration, d the bore, D the diffusivity and λ₀ the lowest Graetz eigenvalue. It asserts that roots of the closed-form radial solution agree with a polynomial Galerkin diagonalization, and that their inverse squares, with an asymptotic tail, sum to 3/16. The mode weights are compared with those of the Galerkin modes, and the downstream Sherwood number and depletion with a finite-volume march of the transport equation. Uniform and core-fed inlets reach the same limit, from above and below respectively in the cases computed. For the example tube of 1 cm bore, the output gives a decay length of 14.0 cm and a distance of 11.3 cm to come within 1% of the limit. Further assertions cover the eigenvalue shifts caused by weak axial diffusion and finite sticking. The output shows that a sticking probability of 10⁻³ lowers Sh by about 5%, and that at a precursor pressure of 0.1 Torr the wall can hold less than the gas filling the tube, too little for the steady model.

## Numerical check

```python
"""Graetz problem: laminar tube flow past a perfectly absorbing wall.

Result under test: the Sherwood number Sh = k d / D, with k the wall flux over
the mixing-cup concentration, tends to lambda_0^2 / 2 = 3.66 far downstream.
rho = r/a, zeta = D z / (2 U a^2), U = mean speed, a = radius, d = 2a, and
(1/rho)(rho R')' + lambda^2 (1 - rho^2) R = 0,  R(1) = 0.
decay = lambda^2; weight B_n = share of mode n in the mixing-cup concentration
for a uniform inlet; Pe = U d / D; biot = (wall rate constant) a / D.
"""
import numpy as np
import mpmath as mp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags

mp.mp.dps = 25


# ---------- eigenfunctions in closed form ----------
def radial(lam, rho):
    x = lam * rho**2
    return mp.exp(-x / 2) * mp.hyp1f1(mp.mpf(1) / 2 - lam / 4, 1, x)


n_modes = 12
roots = [mp.findroot(lambda s: radial(s, mp.mpf(1)), mp.mpf(4 * n) + mp.mpf(8) / 3)
         for n in range(n_modes)]
weights = []
for root in roots:
    slope_wall = mp.diff(lambda rho: radial(root, rho), mp.mpf(1))
    slope_lam = mp.diff(lambda s: radial(s, mp.mpf(1)), root)
    weights.append(float(8 * slope_wall / (root**3 * slope_lam)))
lam = np.array([float(root) for root in roots])
decay = lam**2
weights = np.array(weights)
sh_limit = decay[0] / 2


def bulk(zeta):
    return float(np.sum(weights * np.exp(-decay * zeta)))


def sherwood(zeta):
    return float(0.5 * np.sum(weights * decay * np.exp(-decay * zeta)) / bulk(zeta))


# ---------- independent road 1: Galerkin diagonalization ----------
def galerkin(n, biot=None):
    """Polynomials in x = rho^2; biot None means a perfectly absorbing wall."""
    t, w = leg.leggauss(70)
    x, w = (t + 1) / 2, w / 2
    phi = leg.legval(t, np.eye(n))
    dphi = 2 * leg.legval(t, leg.legder(np.eye(n)))
    if biot is None:
        phi, dphi = (1 - x) * phi, (1 - x) * dphi - phi
    stiff = 2 * (dphi * w * x) @ dphi.T
    if biot is not None:
        stiff = stiff + biot * np.ones((n, n))
    mass = 0.5 * (phi * w * (1 - x)) @ phi.T
    values, vectors = eigh(stiff, mass)
    load = 0.5 * (phi * w * (1 - x)).sum(axis=1)
    plain = 0.5 * (phi * w) @ phi.T
    return values, vectors, load, plain


g_values, g_vectors, g_load, g_plain = galerkin(24)
g_weights = 4 * (g_load @ g_vectors)**2
assert np.all(np.diff(lam) > 3.9)
assert np.allclose(decay[:6], g_values[:6], rtol=1e-7)
assert np.allclose(weights[:6], g_weights[:6], rtol=1e-5)
assert np.all(weights > 0)
basis_shift = galerkin(6)[0][0] - g_values[0]
assert abs(basis_shift) < 1e-4

# sum of inverse decays; modes beyond the computed ones from large-n spacing
trace = np.sum(1 / decay) + float(mp.psi(1, n_modes + mp.mpf(2) / 3)) / 16
assert abs(trace - 3 / 16) < 1e-5
other_min = 1 / (3 / 16 - 1 / decay[0])
assert decay[0] < other_min < decay[1]


# ---------- power series, with optional axial diffusion and sticking ----------
def coefficients(rate, peclet=np.inf, terms=60):
    a = np.zeros(terms)
    a[0] = 1.0
    for k in range(1, terms):
        before = a[k - 2] if k > 1 else 0.0
        a[k] = (-(rate + (rate / peclet)**2) * a[k - 1] + rate * before) / (4 * k * k)
    return a


def downstream(peclet=np.inf, biot=np.inf):
    """Decay, Sh on bulk value, Sh on bulk minus wall value, of the slowest mode."""
    k = np.arange(60)

    def wall_condition(rate):
        a = coefficients(rate, peclet)
        return a.sum() + (2 * k * a).sum() / biot

    rate = brentq(wall_condition, 1e-9, 7.5, xtol=1e-14, rtol=1e-14)
    a = coefficients(rate, peclet)
    flux = -(2 * k * a).sum()
    mean = 4 * np.sum(a * (1 / (2 * k + 2) - 1 / (2 * k + 4)))
    return rate, 2 * flux / mean, 2 * flux / (mean - a.sum())


rate0, sh_definition, _ = downstream()
assert abs(rate0 - decay[0]) < 1e-9
assert abs(sh_definition - sh_limit) < 1e-9
assert abs(sh_limit - 3.66) < 0.005
wall_low, wall_high = coefficients(7.31).sum(), coefficients(7.32).sum()
assert wall_low > 0 > wall_high
# weakly absorbing wall: uniform-flux value 48/11 on the bulk-minus-wall basis
assert abs(downstream(biot=1e-3)[2] / (48 / 11) - 1) < 2e-3


# ---------- independent road 2: finite-volume march of the full equation ----------
def march(core_radius, zetas, n=400):
    h = 1 / n
    face = np.arange(n + 1) * h
    centre = (face[1:] + face[:-1]) / 2
    capacity = np.diff(face**2 / 2 - face**4 / 4)
    link = face[1:-1] / h
    diagonal = np.zeros(n)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 2 / h
    matrix = diags([link / capacity[1:], -diagonal / capacity, link / capacity[:-1]],
                   [-1, 0, 1], format="csc")
    start = (centre < core_radius).astype(float)
    run = solve_ivp(lambda s, c: matrix @ c, (0, max(zetas)), start, method="BDF",
                    jac=matrix, t_eval=zetas, rtol=1e-7, atol=1e-11)
    assert run.success
    mean = 4 * capacity @ run.y
    return 2 * run.y[-1] * (2 / h) / mean, mean


# ---------- example: trimethylaluminium in nitrogen, atmospheric-pressure ALD ----
temperature = 423.0          # K
pressure_torr = 760.0
flow_sccm = 1000.0           # standard state 273.15 K, 1 atm
diameter = 1.0               # cm
length = 50.0                # cm
diffusivity = 0.16           # cm2/s, rough
dose_torr = 1e-3
ordinary_torr = 0.1
site_density = 4e14          # molecules per cm2 to saturate, rough
viscosity = 2.3e-5           # Pa s, nitrogen, rough
precursor_mass = 72.1 * const.atomic_mass
carrier_mass = 28.0 * const.atomic_mass

radius = diameter / 2
pressure = pressure_torr * const.torr
kT = const.k * temperature
speed = (flow_sccm / 60 * temperature / 273.15 * const.atm / pressure
         / (np.pi * radius**2))
peclet = speed * diameter / diffusivity
zeta_per_cm = diffusivity / (2 * speed * radius**2)
decay_length = 1 / (decay[0] * zeta_per_cm)
k_limit = sh_limit * diffusivity / diameter

positions = np.array([1.0, 5.0, 10.0, 20.0, length])
zetas = positions * zeta_per_cm
sh_series = np.array([sherwood(s) for s in zetas])
bulk_series = np.array([bulk(s) for s in zetas])
sh_march, bulk_march = march(2.0, zetas)
assert np.allclose(sh_march, sh_series, rtol=2e-3)
assert np.allclose(bulk_march, bulk_series, rtol=2e-3)
assert np.all(np.diff(sh_march[:4]) < 0)
assert abs(sh_march[-1] / sh_limit - 1) < 1e-3
sh_core, _ = march(0.5, zetas)
assert sh_core[0] < sh_limit and abs(sh_core[-1] / sh_limit - 1) < 1e-3

# slope of Sh is minus half the variance of the decays: check on marched data
zeta_mid, step = 0.05, 0.002
sh_pair, _ = march(2.0, [zeta_mid - step, zeta_mid + step])
share = weights * np.exp(-decay * zeta_mid) / bulk(zeta_mid)
variance = np.sum(share * decay**2) - np.sum(share * decay)**2
assert abs((sh_pair[1] - sh_pair[0]) / (2 * step) / (-variance / 2) - 1) < 0.02

zeta_1pc = brentq(lambda s: sherwood(s) / sh_limit - 1.01, 0.02, 0.5)
zeta_1pc_two = (np.log(100 * weights[1] / weights[0] * (decay[1] / decay[0] - 1))
                / (decay[1] - decay[0]))
assert abs(zeta_1pc_two / zeta_1pc - 1) < 0.02

# ---------- size of what the model neglects ----------
rate_pe, sh_pe, _ = downstream(peclet=peclet)
v0 = g_vectors[:, 0]
first_order = -(decay[0] / peclet)**2 * (v0 @ g_plain @ v0)
assert abs((rate_pe - decay[0]) / first_order - 1) < 0.01
# at fixed standard flow Pe does not depend on pressure: U and D both go as 1/p
peclet_wide = peclet * (100.0 / flow_sccm) / (5.0 / diameter)
rate_wide, sh_wide, _ = downstream(peclet=peclet_wide)

mean_speed = np.sqrt(8 * kT / (np.pi * precursor_mass))
thermal = np.sqrt(kT / precursor_mass)
one_way = thermal * quad(lambda y: y * np.exp(-y * y / 2) / np.sqrt(2 * np.pi),
                         0, np.inf)[0]
assert abs(one_way / (mean_speed / 4) - 1) < 1e-8
sticking_rows = []
for sticking in (1e-2, 1e-3, 1e-4):
    wall_rate = 100 * mean_speed / 4 * sticking / (1 - sticking / 2)
    biot = wall_rate * radius / diffusivity
    rate_s, sh_s, _ = downstream(biot=biot)
    assert abs(rate_s / galerkin(20, biot)[0][0] - 1) < 1e-7
    assert abs(sh_s - rate_s / 2) < 1e-9
    series_sum = 1 / (1 / sh_limit + 1 / (2 * biot))
    sticking_rows.append((sticking, biot, sh_s, series_sum))
assert abs(sticking_rows[1][3] / sticking_rows[1][2] - 1) < 0.03

inlet_density = dose_torr * const.torr / kT * 1e-6
capacity_ratio = 4 * site_density / (diameter * inlet_density)
flux_1cm = sh_series[0] * diffusivity / diameter * bulk_series[0] * inlet_density
density = pressure * carrier_mass / kT
reynolds = density * (speed / 100) * (diameter / 100) / viscosity
free_path = viscosity / pressure * np.sqrt(np.pi * kT / (2 * carrier_mass))
drop = 8 * viscosity * (speed / 100) * (length / 100) / (radius / 100)**2
assert reynolds < 2000

# ---------- printed numbers ----------
print("EIGENPROBLEM (dimensionless)")
for n in range(4):
    print(f"mode {n}: lambda {lam[n]:.6f}, lambda^2 {decay[n]:.5f}, B {weights[n]:.5f}")
print(f"R(1) at lambda^2 = 7.31: {wall_low:.6f}; at 7.32: {wall_high:.6f}")
print("series a_0..a_7 at lambda_0^2:",
      " ".join(f"{a:.5f}" for a in coefficients(decay[0])[:8]))
print(f"sum of 1/lambda^2: {trace:.6f}; 3/16 = {3 / 16:.6f}")
print(f"lower bound on every other lambda^2: {other_min:.3f}")
print(f"limiting Sherwood number: {sh_limit:.6f}")
print(f"lambda_0^2 shift, 6 to 24 Galerkin functions: {-basis_shift:.2e}")
print(f"zeta for Sh within 1%: {zeta_1pc:.5f}; two-mode estimate {zeta_1pc_two:.5f}")
print("EXAMPLE INPUTS")
print(f"T {temperature:.0f} K, p {pressure_torr:.0f} Torr, flow {flow_sccm:.0f} sccm")
print(f"bore {diameter:.1f} cm, length {length:.0f} cm, D {diffusivity:.2f} cm2/s (rough)")
print(f"precursor pressure {dose_torr:.3f} Torr, sites {site_density:.1e} cm^-2 (rough)")
print(f"carrier viscosity {viscosity:.1e} Pa s (rough)")
print("EXAMPLE RESULTS")
print(f"mean speed {speed:.2f} cm/s, Pe {peclet:.1f}, Re {reynolds:.0f}")
print(f"zeta per cm of tube: {zeta_per_cm:.6f} cm^-1")
for i, z in enumerate(positions):
    print(f"z {z:.0f} cm: zeta {zetas[i]:.5f}, Sh {sh_series[i]:.4f} "
          f"(march {sh_march[i]:.4f}), c_b/c_0 {bulk_series[i]:.5f}, "
          f"core-fed Sh {sh_core[i]:.4f}")
print(f"far-downstream k: {k_limit:.4f} cm/s; decay length {decay_length:.2f} cm")
print(f"distance to Sh within 1%: {zeta_1pc / zeta_per_cm:.2f} cm, "
      f"c_b/c_0 there {bulk(zeta_1pc):.3f}")
print("NEGLECTED EFFECTS")
print(f"axial diffusion: lambda_0^2 changes {100 * (rate_pe / decay[0] - 1):.4f} %, "
      f"Sh changes {100 * (sh_pe / sh_limit - 1):.4f} %")
print(f"inlet strip with axial diffusion (rough): {radius / np.sqrt(2 * peclet):.3f} cm")
print(f"100 sccm in 5 cm bore: Pe {peclet_wide:.2f}, "
      f"lambda_0^2 becomes {rate_wide:.3f}, Sh {sh_wide:.3f}")
print(f"precursor mean thermal speed: {mean_speed:.1f} m/s")
for sticking, biot, sh_s, series_sum in sticking_rows:
    print(f"sticking {sticking:.0e}: Bi {biot:.2f}, Sh on c_b {sh_s:.3f}, "
          f"series-resistance estimate {series_sum:.3f}")
print(f"inlet precursor density: {inlet_density:.3e} cm^-3")
print(f"wall capacity / gas content: {capacity_ratio:.1f} at {dose_torr:.3f} Torr, "
      f"{capacity_ratio * dose_torr / ordinary_torr:.2f} at {ordinary_torr:.1f} Torr")
print(f"wall filling time at z = 1 cm if the clean-wall flux persisted: {site_density / flux_1cm:.1f} s; "
      f"mean transit time {length / speed:.2f} s")
print(f"mean free path {free_path * 1e9:.0f} nm, Kn {free_path * 100 / diameter:.1e}")
print(f"pressure drop: {drop / const.torr:.4f} Torr")
print(f"hydrodynamic entrance length (rough, 0.05 Re d): "
      f"{0.05 * reynolds * diameter:.1f} cm")
print("done: every assertion held")
```

Running it gives:

```
EIGENPROBLEM (dimensionless)
mode 0: lambda 2.704364, lambda^2 7.31359, B 0.81905
mode 1: lambda 6.679031, lambda^2 44.60946, B 0.09753
mode 2: lambda 10.673380, lambda^2 113.92103, B 0.03250
mode 3: lambda 14.671078, lambda^2 215.24054, B 0.01544
R(1) at lambda^2 = 7.31: 0.000332; at 7.32: -0.000594
series a_0..a_7 at lambda_0^2: 1.00000 -1.82840 1.29286 -0.63410 0.22020 -0.06248 0.01436 -0.00287
sum of 1/lambda^2: 0.187500; 3/16 = 0.187500
lower bound on every other lambda^2: 19.697
limiting Sherwood number: 3.656793
lambda_0^2 shift, 6 to 24 Galerkin functions: -6.91e-11
zeta for Sh within 1%: 0.11006; two-mode estimate 0.11010
EXAMPLE INPUTS
T 423 K, p 760 Torr, flow 1000 sccm
bore 1.0 cm, length 50 cm, D 0.16 cm2/s (rough)
precursor pressure 0.001 Torr, sites 4.0e+14 cm^-2 (rough)
carrier viscosity 2.3e-05 Pa s (rough)
EXAMPLE RESULTS
mean speed 32.86 cm/s, Pe 205.4, Re 115
zeta per cm of tube: 0.009738 cm^-1
z 1 cm: zeta 0.00974, Sh 6.0504 (march 6.0504), c_b/c_0 0.83887, core-fed Sh 0.8127
z 5 cm: zeta 0.04869, Sh 4.0227 (march 4.0227), c_b/c_0 0.58492, core-fed Sh 3.2892
z 10 cm: zeta 0.09738, Sh 3.7155 (march 3.7155), c_b/c_0 0.40308, core-fed Sh 3.6010
z 20 cm: zeta 0.19475, Sh 3.6583 (march 3.6583), c_b/c_0 0.19714, core-fed Sh 3.6553
z 50 cm: zeta 0.48688, Sh 3.6568 (march 3.6568), c_b/c_0 0.02327, core-fed Sh 3.6568
far-downstream k: 0.5851 cm/s; decay length 14.04 cm
distance to Sh within 1%: 11.30 cm, c_b/c_0 there 0.367
NEGLECTED EFFECTS
axial diffusion: lambda_0^2 changes -0.0217 %, Sh changes 0.0029 %
inlet strip with axial diffusion (rough): 0.025 cm
100 sccm in 5 cm bore: Pe 4.11, lambda_0^2 becomes 5.258, Sh 3.797
precursor mean thermal speed: 352.4 m/s
sticking 1e-02: Bi 276.73, Sh on c_b 3.637, series-resistance estimate 3.633
sticking 1e-03: Bi 27.55, Sh on c_b 3.466, series-resistance estimate 3.429
sticking 1e-04: Bi 2.75, Sh on c_b 2.297, series-resistance estimate 2.198
inlet precursor density: 2.283e+13 cm^-3
wall capacity / gas content: 70.1 at 0.001 Torr, 0.70 at 0.1 Torr
wall filling time at z = 1 cm if the clean-wall flux persisted: 21.6 s; mean transit time 1.52 s
mean free path 101 nm, Kn 1.0e-05
pressure drop: 0.0091 Torr
hydrodynamic entrance length (rough, 0.05 Re d): 5.8 cm
done: every assertion held
```
